# Two nearly open contacts: two-channel Kondo mapping and Majorana crossover, part 2

A metallic island joins leads $L,R$ through nearly open contacts. We seek its linear conductance $G$ at temperature $T$; classical resistors give $(e^2/2h)[1-\tfrac12(R_L+R_R)]$. Units: $\hbar=k_B=1$, $h=2\pi$; laboratory units in the example. Assumption 1: spin-polarized electrons, one channel per contact. Assumption 2: continuous island spectrum, independent contacts. Reflection amplitudes $r_j=\sqrt{R_j}$ are small.

With $n_j=\phi_j/\pi$ electrons entered through contact $j$, $N=n_L+n_R$, and gate charge $N_g$,

$$H_B=\frac D\pi\sum_j r_j\cos2\phi_j,\qquad H_C=E_C(n_L+n_R-N_g)^2 .$$

Here $D=v/\alpha$, with velocity $v$ and cutoff length $\alpha$; $\varphi=\phi_L-\phi_R$, $u=\phi_L+\phi_R-\pi N_g$, $\omega_c=2E_C/\pi$, $\omega_n=2\pi nT$. Also $\Lambda\equiv De^{-\langle u^2\rangle}\to e^{\gamma_E}\omega_c$ for $T\ll\omega_c$ ($\gamma_E$: Euler's constant).

**Lemma 1:**
$$H_B\to\frac{\sqrt{\Lambda D}}\pi\,{\rm Re}\left[e^{i\varphi}\left(r_Le^{i\pi N_g}+r_Re^{-i\pi N_g}\right)\right],$$
the bracket $r_Le^{i\pi N_g}+r_Re^{-i\pi N_g}$ having modulus $\varrho$ and phase $\theta$:
$$\varrho^2=r_L^2+r_R^2+2r_Lr_R\cos2\pi N_g .$$

**Lemma 2:** for a local Majorana $\eta$ and free chiral fermion $\psi=(\chi_1+i\chi_2)/\sqrt2$ (Hamiltonian $H_0$),
$$\cos\varphi=i\sqrt{\pi\alpha}\,\eta\chi_2,\qquad \sin\varphi=-i\sqrt{\pi\alpha}\,\eta\chi_1 .$$
The width is $\Gamma=\Lambda\varrho^2/\pi\to2e^{\gamma_E}E_C\varrho^2/\pi^2$.

**Lemma 3:** $\mathcal S=\frac{\varepsilon-i\Gamma}{\varepsilon+i\Gamma}$ scatters $\chi_2$ at energy $\varepsilon$. Transferred electrons $M=\varphi/2\pi$ obey $\dot M=\frac12(J^{in}+J^{out})$, where $J$ is the $\psi$ current and $J^{in}=\mu/2\pi$ at potential $\mu$.

**Theorem (b)**, for $T,\Gamma\ll E_C$:
$$G=\frac{e^2}{2h}\left[1-x\,\psi'(\tfrac12+x)\right],\qquad x=\frac{\Gamma}{2\pi T},$$
with $\psi'$ the trigamma function.

**Theorem (c)**, to be proved: the same Hamiltonian describes the two-channel Kondo model near its intermediate-coupling fixed point; gate detuning acts as the magnetic field, contact mismatch as the channel asymmetry.

**Lemma 4:** the weakly tunnelling island is a Kondo model with exchange couplings $J_L,J_R$, field $\Delta=E_C(1-2N_g)$ and bare $J_z=0$. At $J_z=2\pi v$, with Majoranas $a,b$ and pseudospin density $n_s$,
$$H=H_0+ig_+b\chi_2+ig_-a\chi_1+\frac{i\Delta}2ab,\quad g_\pm=\frac{J_L\pm J_R}{4\sqrt{\pi\alpha}},\quad \Gamma_\pm=\frac{g_\pm^2}v.$$
For $|\Delta|,\Gamma_-\ll\Gamma_+$, well below $\Gamma_+$,
$$H_K=H_0+ia\left[g_-\chi_1(0)+g'\tilde\chi_2(0)\right],\qquad g'=\frac{g_+\Delta}{\Gamma_+},$$
with width $\Gamma_-+\Delta^2/\Gamma_+$; $\tilde\chi_2$ is $\chi_2$ before the impurity, $-\chi_2$ after.

### Proof of theorem (c)

For nearly open contacts put $N_g=\frac12+\delta$. The bracket of Lemma 1 is

$$r_Le^{i\pi N_g}+r_Re^{-i\pi N_g}=-(r_L+r_R)\sin\pi\delta+i(r_L-r_R)\cos\pi\delta .$$

Keeping $\theta$ explicit, we take the real part of its product with $e^{i\varphi}$ and use the Majorana forms of $\cos\varphi$ and $\sin\varphi$:

$$H=H_0+i\sqrt{\frac{\Lambda v}\pi}\,\eta\left[(r_L-r_R)\cos\pi\delta\,\chi_1(0)-(r_L+r_R)\sin\pi\delta\,\chi_2(0)\right].$$

This is $H_K$ with $a=\eta$. Contact mismatch takes the place of $J_L-J_R$. Gate detuning takes the place of the field: both $\Delta=-2E_C\delta$ and the coefficient $-\sin\pi\delta$ vanish linearly at degeneracy. The squares of the two couplings add to

$$\Gamma=\frac\Lambda\pi\left[(r_L-r_R)^2\cos^2\pi\delta+(r_L+r_R)^2\sin^2\pi\delta\right],$$

which equals the width in the theorem. $\square$

**Remark (what is identified).** The two low-energy theories coincide; the bare couplings of the two limits do not map onto each other. The identification uses the point $J_z=2\pi v$. A small departure from it adds a term proportional to $ab\,n_s$. At low energy $b$ follows $\chi_2$, of scaling dimension $\frac12$, and $n_s$ has dimension 1. The total $\frac32$ exceeds 1, so the term dies out. That the tunnelling island, with bare $J_z=0$, also flows to this fixed point is the accepted renormalization-group picture, not something derived here.

**Remark (entropy).** The phase of $\mathcal S$ adds a density of states $(2\pi i)^{-1}d\ln\mathcal S/d\varepsilon=\Gamma/\pi(\varepsilon^2+\Gamma^2)$. For a Majorana field the levels at $\varepsilon>0$ are the independent ones, so the level contributes

$$S_{imp}=\int_0^\infty\frac{d\varepsilon}\pi\frac{\Gamma}{\varepsilon^2+\Gamma^2}\left[\ln(1+e^{-\varepsilon/T})+\frac{\varepsilon/T}{e^{\varepsilon/T}+1}\right].$$

It is $\frac12\ln2$ for $T\gg\Gamma$ and tends to zero for $T\ll\Gamma$. This tests the width in Lemma 4. Two Majorana chains of 2500 sites and hopping 1 were joined through $b$ and $a$, with $\Gamma_+=0.5$ and $T=0.005$. The entropy was measured from the case $\Delta=\Gamma_-=0$, to which $\frac12\ln2$ was assigned. With $\Delta^2/\Gamma_+=0.004$ and $\Gamma_-=0$, diagonalization gave 0.2498 and the formula 0.2502. With $\Gamma_-=0.003$ added, the values were 0.2039 and 0.2046.

### Lemma 5: symmetry protects the open point

At $N_g=\frac12$ and $r_L=r_R$ the full model, including the dynamics of $u$, has two symmetries. Exchange of the contacts sends $\varphi\to-\varphi$ and forbids $\sin\varphi$. The map $\phi_L\to-\phi_L$, $\phi_R\to\pi-\phi_R$ leaves both $\cos2\phi_j$ unchanged and sends $N\to1-N$, which preserves $H_C$. It sends $\varphi=\phi_L-\phi_R$ to $-\varphi-\pi$, so that $\cos\varphi\to-\cos\varphi$ is forbidden. Hence higher orders in $r$ cannot generate the coupling that destroys the open state. $\square$

In a device without these symmetries, two real coefficients must be tuned to zero. The gate and one contact transmission provide two controls.

### Lemma 6: what the pinned charge mode leaves out

To second order in $r$ the dynamics of $u$ can be kept at any $T/E_C$. Write $H_B=B+B^\dagger$ with

$$B=e^{i\varphi}\frac D{2\pi}\left[r_Le^{i(\pi N_g+u)}+r_Re^{-i(\pi N_g+u)}\right].$$

$B$ and $B^\dagger$ change the number of $\psi$ particles by one. Let $W(\mu)$ be the rate of events that remove a particle and gain energy $\mu$; the reverse rate is $W(-\mu)=e^{-\mu/T}W(\mu)$. Shifting the time contour of the golden-rule integral by $1/2T$ gives $W(\mu)=e^{\mu/2T}\mathcal M(\mu)$ with $\mathcal M$ even, so the net rate is $(\mu/T)\mathcal M(0)$ for small $\mu$. The current loses half of it, since $\dot M=\frac12(J^{in}+J^{out})$. Dividing by $J^{in}=\mu/2\pi$, the relative loss is

$$p\equiv1-\frac{2hG}{e^2}=\frac{\pi\mathcal M(0)}T .$$

At the shifted time the correlator of $e^{i\varphi}$ is $\pi T/(D\cosh\pi Tt)$. With the Gaussian averages over $u$ this gives

$$p=\frac\Lambda4\int_{-\infty}^\infty\frac{dt}{\cosh\pi Tt}\left[(r_L^2+r_R^2)e^{c(t)}+2r_Lr_R\cos(2\pi N_g)\,e^{-c(t)}\right],$$

$$c(t)=\int_0^\infty d\omega\,\frac{\omega}{\omega^2+\omega_c^2}\,\frac{\cos\omega t}{\sinh(\omega/2T)} .$$

Here $c(t)$ is the correlator of $u$ at the shifted time. Its spectral weight $\pi\omega/(\omega^2+\omega_c^2)$ is the imaginary part of $\pi/(\omega_c-i\omega)$, the continuation of $\pi/(|\omega_n|+\omega_c)$. Three limits follow.

*Low temperature, generic gate.* Here $c\to0$ and the bracket becomes $\varrho^2$. As $\int dt/\cosh\pi Tt=1/T$, we get $p=\Lambda\varrho^2/4T=\pi\Gamma/4T$, in agreement with theorem (b). For $R_L=3\times10^{-6}$, $R_R=10^{-6}$, $N_g=0.3$ and $T=0.01\,\omega_c$, the integral gave $1.3051\times10^{-4}$ and theorem (b) $1.3043\times10^{-4}$.

*Low temperature, symmetric degeneracy.* Now $\varrho=0$ and the bracket is $4r^2\sinh c\simeq4r^2c$. Differentiating $\int_0^\infty d\omega\,\sin\omega t/\sinh(\omega/2T)=\pi T\tanh\pi Tt$ with respect to $t$ gives $c\simeq(\pi T/\omega_c)^2/\cosh^2\pi Tt$. With $\int dz/\cosh^3z=\pi/2$,

$$p=e^{\gamma_E}\omega_cr^2\left(\frac{\pi T}{\omega_c}\right)^2\frac1{2T}=\frac{e^{\gamma_E}\pi^3}4\,\frac{r^2T}{E_C}.$$

The approach to $e^2/2h$ is linear in $T$. For $R=0.01$ and $T=0.01\,\omega_c$ the integral gave $8.782\times10^{-4}$ and this law $8.789\times10^{-4}$.

*High temperature.* The interference term falls off exponentially, with exponent $-\pi^2T/E_C$ and a prefactor that varies only slowly with $T$. In the other, expand in $\omega_c$ the exponent $-\pi T\sum_n(1-\cos\omega_n\tau)/(|\omega_n|+\omega_c)$ of $e^{c-\langle u^2\rangle}$, and use $\sum_{n\ge1}(1-\cos n\vartheta)/n^2=\pi\vartheta/2-\vartheta^2/4$ at $\vartheta=\pi+iy$, $y=2\pi Tt$:

$$\Lambda e^c\simeq\frac{\pi T}{\cosh\pi Tt}\left[1+\frac{\omega_c}{2\pi T}\,\frac{\pi^2+y^2}4\right].$$

The weight in the time integral is now $1/\cosh^2\pi Tt$, under which $y^2$ averages to $\pi^2/3$. Therefore

$$p=\frac{r_L^2+r_R^2}2\left(1+\frac{E_C}{3T}\right).$$

The leading term is the loss of two classical resistors in series. This recovers the starting point of Part I and checks the normalization of $r$. At $T=40\,\omega_c$ the factor in parentheses was computed as 1.01314, against 1.01309 from the formula. $\square$

### Worked example

We take round parameters, $E_C=25\ \mu$eV (290 mK) and $R_L=R_R=0.04$. Then $\omega_c=15.9\ \mu$eV (185 mK). In the valley, $N_g=0$, $\varrho^2=4\times0.04=0.16$ and

$$\Gamma=\frac{2\times1.781\times25}{\pi^2}\times0.16=1.44\ \mu{\rm eV},$$

or 16.8 mK. At $N_g=\frac12$ the width is zero. With $e^2/2h=19.37\ \mu$S, the valley conductance at 10 mK has $x=16.75/(2\pi\times10)=0.267$, and theorem (b) gives $0.345\,(e^2/2h)=6.7\ \mu$S. At 5, 20 and 40 mK theorem (b) gives 0.16, 0.56 and 0.73 of $e^2/2h$ in the valley. These values omit corrections in $T/\omega_c$ (0.22 at 40 mK) and in $\Gamma/\omega_c=0.09$. In the valley the second-order loss of Lemma 6 is 0.990, 0.966 and 0.895 times $\pi\Gamma/4T$ at 10, 20 and 40 mK. Scaling $\Gamma$ by these factors would give about 0.348, 0.57 and 0.76, so the last digits are uncertain.

At degeneracy theorem (b) gives $e^2/2h$ at each temperature. The second-order loss of Lemma 6 lowers this by 0.95% at 5 mK, 1.9% at 10 mK, 3.5% at 20 mK and 5.8% at 40 mK. The peak at 10 mK is thus about $0.981\times19.37=19.0\ \mu$S. The linear law would give $13.8\times0.04\times40/290=7.6\%$ at 40 mK, so it is no longer accurate there. In the valley the rescaling given above is only an estimate, because second order in $r$ fails when $\Gamma$ is comparable with $T$.

In theorem (b) half height is reached at $\Gamma=1.011\,T$. For equal contacts $\Gamma=16.75\sin^2\pi\delta$ mK, so at 5 mK $\sin^2\pi\delta=0.302$ and $\delta=0.185$. At 2.5 and 10 mK the offsets are 0.127 and 0.283. For small $\delta$ the width of the peak grows as $\sqrt T$; here it grows faster, because the sine bends over. Within theorem (b) the valley stays above half height for $T>16.75/1.011\simeq16.6$ mK; the finite-temperature rescaling of $\Gamma$ lowers this to roughly 16 mK.

Now change one reflection probability to 0.03 and hold $N_g=\frac12$. The width becomes 75 µK. At 10 mK theorem (b) gives $0.994\,(e^2/2h)$, a loss smaller than that of the charge mode. At 0.01 mK it gives 0.048. A peak near $e^2/2h$ at accessible temperatures therefore does not show that the contacts are matched.

### Relation to real devices

The parameters lie in the rough range of a micrometre-size metal island on a GaAs electron gas in the quantum Hall regime. For a rough field of 4 T, effective mass 0.067 and $g$-factor 0.44, the bare Zeeman and cyclotron energies are 1.2 K and 80 K, large against 40 mK. The bare Zeeman energy is, however, only about $4E_C$ and far below the Fermi energy of the gas, so it does not by itself polarize the electrons; assumption 1 requires filling factor 1 or contacts that pass a single edge channel. One cubic micrometre of metal with $6\times10^{28}$ electrons per m³ has a free-electron level spacing near 0.7 µK, so a continuous island spectrum is a good assumption at millikelvin temperatures. A cube of that volume on GaAs has a self-capacitance of only about 0.5 fF, while $E_C=25\ \mu$eV needs 3.2 fF; a real island is wider or gains capacitance to gates and electron gas, and a larger volume only reduces the spacing. Real contacts are not perfectly matched; for a 0.04 to 0.03 mismatch the width $\Gamma$ costs 0.6% of the peak at 10 mK, while the smaller reflection reduces the charge-mode loss, so the total second-order loss rises only from 1.9% to 2.2%. Reflection at the boundary between metal and electron gas, and energy dependence of the contacts, also break the assumptions. Their effect is not estimated here. The numerical output printed after the text lists the remaining values.

### Where the theorem stops

If $T$ approaches $\omega_c$, the charge mode is no longer pinned, and Lemma 6 replaces theorem (b) for small $r$. If $T$ falls below the island level spacing, electrons can cross coherently and the two channels are no longer independent. If both spin directions pass the contacts, there are four modes instead of two; after the charge is pinned, four cosines remain in three free fields, each of dimension $\frac34$ rather than $\frac12$, and the Majorana form is lost. If the contacts are strongly reflecting, the formula for $\Gamma$ does not apply. Lemma 4 then gives the starting Hamiltonian, and the Majorana description holds only below the energy at which $b$ is absorbed.

## Values computed for the example and the checks

```
Coulomb gas / Pfaffian, largest relative error: 2.2e-16
pinning factor: sum 1.7737, exp(gamma_E) 1.7811
energy/width 0.3: Andreev probability lattice 0.9176, formula 0.9174
energy/width 1.0: Andreev probability lattice 0.5004, formula 0.5000
energy/width 3.0: Andreev probability lattice 0.1002, formula 0.1000
Kondo chain: Gamma_plus 0.5, T 0.005 (bath hopping = 1)
  width 0.0040: entropy chain 0.2498, formula 0.2502 (kB)
  width 0.0070: entropy chain 0.2039, formula 0.2046 (kB)
(1/2) ln 2 = 0.3466 kB
loss/(mean R) at T = 40 wc: computed 1.01314, 1+E_C/3T 1.01309
loss at T = 0.01 wc, Ng 0.3: computed 1.3051e-04, Majorana 1.3043e-04
loss at T = 0.01 wc, R 0.01, Ng 0.5: computed 8.7820e-04, linear law 8.7892e-04
E_C = 25.0 micro-eV = 290.1 mK; wc = 15.92 micro-eV = 184.7 mK
reflection probability per contact = 0.040
e^2/2h = 19.370 micro-siemens
Gamma in valley (Ng=0) = 1.444 micro-eV = 16.75 mK
Gamma at degeneracy (Ng=1/2) = 0.0e+00 micro-eV
G/(e^2/2h) from the crossover law; loss from second order in reflection:
  T  5 mK: peak 1.0000, valley 0.1636, neglected peak loss 0.0095
  T 10 mK: peak 1.0000, valley 0.3451, neglected peak loss 0.0186
  T 20 mK: peak 1.0000, valley 0.5562, neglected peak loss 0.0349
  T 40 mK: peak 1.0000, valley 0.7336, neglected peak loss 0.0577
gate scan at 10 mK:
  Ng 0.50: Gamma  0.000 mK, G/(e^2/2h) 1.0000, G 19.37 micro-siemens
  Ng 0.45: Gamma  0.410 mK, G/(e^2/2h) 0.9685, G 18.76 micro-siemens
  Ng 0.40: Gamma  1.600 mK, G/(e^2/2h) 0.8845, G 17.13 micro-siemens
  Ng 0.30: Gamma  5.788 mK, G/(e^2/2h) 0.6577, G 12.74 micro-siemens
  Ng 0.20: Gamma 10.965 mK, G/(e^2/2h) 0.4753, G 9.21 micro-siemens
  Ng 0.00: Gamma 16.753 mK, G/(e^2/2h) 0.3451, G 6.68 micro-siemens
half height reached at Gamma/(kB T) = 1.0112
  T  2.5 mK: half-height gate offset 0.1270 e
  T  5.0 mK: half-height gate offset 0.1851 e
  T 10.0 mK: half-height gate offset 0.2832 e
mismatch R = 0.04, 0.03 at Ng=1/2: Gamma 75.2 micro-K
  crossover law at 10 mK: G/(e^2/2h) 0.9941
  crossover law at 0.01 mK: G/(e^2/2h) 0.0484
rough inputs: metal density 6e+28 m^-3, island 1 cubic micron,
  field 4 T, mass 0.067 m_e, g-factor 0.44
island level spacing 0.72 micro-K; bare Zeeman 1.18 K; cyclotron 80 K
```
